# How a one-kelvin drift changes the flux of an effusion source

**Question**

I am working on this exercise about molecular-beam epitaxy: "An effusion source at 1200 K has vaporisation enthalpy 2.8 eV. Show that a 1 K temperature drift changes its flux by about 2.2 per cent."

I started from the effusion formula

$$J=\frac{p}{\sqrt{2\pi mkT}} .$$

The temperature appears under a square root in the denominator, so I get $\Delta J/J=-\Delta T/(2T)$. For 1 K at 1200 K that is a decrease of 0.04 per cent: far too small, and apparently of the wrong sign. I have not used the enthalpy anywhere. Where does it enter, and does my square root still matter once it does? I would also like to know what such a drift does to a growing layer.

**Answer**

Your derivative is correct for a gas whose pressure is held fixed. In the source, however, the vapour is in contact with its liquid, and warming the liquid raises the vapour pressure. The enthalpy determines by how much. Your square root survives as a small correction.

I take the vapour to be a monatomic ideal gas in equilibrium with the liquid, leaving through a fixed opening without collisions between atoms. The 2.8 eV is the enthalpy $H$ per atom at the source temperature. The drift is slow and uniform, so that liquid and vapour stay in equilibrium. Here $J$ is the number of atoms per unit area and time through the opening, $p$ the vapour pressure, $m$ the atomic mass and $k$ the Boltzmann constant.

**The effusion formula and your square root**

Let $z$ point out of the opening and let $n$ be the number density of the vapour. The Maxwell distribution of the velocity component $v_z$ is

$$f(v_z)=\sqrt{\frac{m}{2\pi kT}}\;e^{-mv_z^2/(2kT)} .$$

Atoms with $v_z>0$ leave, each velocity class contributing $n v_z f(v_z)\,dv_z$. Since

$$\int_0^\infty v_z e^{-mv_z^2/(2kT)}dv_z=\frac{kT}{m},$$

the flux is

$$J=n\sqrt{\frac{m}{2\pi kT}}\,\frac{kT}{m}=n\sqrt{\frac{kT}{2\pi m}} .$$

Inserting $n=p/(kT)$ gives your formula:

$$J=\frac{p}{kT}\sqrt{\frac{kT}{2\pi m}}=\frac{p}{\sqrt{2\pi mkT}} .$$

The form with $n$ explains the sign you found. At fixed pressure the density falls as $1/T$, while the thermal speed rises as $\sqrt T$. The product falls as $T^{-1/2}$.

Now let the pressure vary too. Taking the logarithm,

$$\ln J=\ln p-\tfrac12\ln T-\tfrac12\ln(2\pi mk),$$

and differentiating,

$$\frac{d\ln J}{dT}=\frac{d\ln p}{dT}-\frac{1}{2T}. \qquad (1)$$

You have the second term. The first is missing.

**How the vapour pressure follows the temperature**

Liquid and vapour coexist when their chemical potentials per atom are equal, $\mu_l(T,p)=\mu_g(T,p)$. This must remain true as $T$ changes, which fixes the change of $p$.

It is convenient to follow $\mu/T$. For either phase, with entropy $s$, enthalpy $h$ and volume $v$ per atom,

$$\left(\frac{\partial\mu}{\partial T}\right)_p=-s,\qquad
\left(\frac{\partial\mu}{\partial p}\right)_T=v,\qquad \mu=h-Ts .$$

Therefore

$$\left(\frac{\partial(\mu/T)}{\partial T}\right)_p
=-\frac{s}{T}-\frac{\mu}{T^2}
=-\frac{Ts+\mu}{T^2}=-\frac{h}{T^2}.$$

Along the coexistence line the total derivatives of $\mu_l/T$ and $\mu_g/T$ are equal:

$$-\frac{h_l}{T^2}+\frac{v_l}{T}\frac{dp}{dT}
=-\frac{h_g}{T^2}+\frac{v_g}{T}\frac{dp}{dT}.$$

Collect the pressure terms on one side and multiply by $T$. With $H=h_g-h_l$,

$$(v_g-v_l)\frac{dp}{dT}=\frac{H}{T}.$$

An atom occupies far less volume in the liquid than in the dilute vapour, so $v_l$ can be dropped. For the gallium example below, $v_l/v_g$ is about $2\times10^{-10}$. The ideal-gas law gives $v_g=kT/p$, and hence

$$\frac{kT}{p}\frac{dp}{dT}=\frac{H}{T}
\quad\Longrightarrow\quad
\frac{d\ln p}{dT}=\frac{H}{kT^2}. \qquad (2)$$

This is the Clausius–Clapeyron equation for a dilute vapour. It did not require $H$ to be independent of temperature: the local slope uses the value of $H$ at that temperature.

**The requested number**

Putting (2) into (1),

$$\boxed{\frac{d\ln J}{dT}=\frac{H}{kT^2}-\frac{1}{2T}
=\frac1T\left(\frac{H}{kT}-\frac12\right)} \qquad (3)$$

Because $H$ is in eV, use $k=8.617\times10^{-5}$ eV/K. Then

$$kT=0.10341\ \text{eV},\qquad \frac{H}{kT}=\frac{2.8}{0.10341}=27.08 .$$

The two contributions are

$$\frac{H}{kT^2}=\frac{27.08}{1200\ \text{K}}=2.256\ \%/\text{K},
\qquad
-\frac{1}{2T}=-\frac{1}{2400\ \text{K}}=-0.042\ \%/\text{K}.$$

Their sum is $2.215\ \%/\text{K}$. A 1 K drift therefore changes the flux by about 2.2 per cent, upwards if the source warms and downwards if it cools.

The bracket in (3) shows why so small a drift matters. One kelvin is only 1/1200 of the absolute temperature, but that fraction is multiplied by $27.08-0.50=26.58$. The large multiplier comes from the energy needed to free an atom, which is many times $kT$.

**The same result through the density**

There is a second way to count the terms, useful for catching a misplaced factor of $T$. From $n=p/(kT)$,

$$\frac{d\ln n}{dT}=\frac{H}{kT^2}-\frac1T=\frac{H-kT}{kT^2}.$$

The numerator is the energy of vaporisation without the work $pv_g=kT$ done in making room for the vapour, again neglecting $v_l$. Numerically this slope is $2.173\ \%/\text{K}$. Since $J\propto n\sqrt T$, the speed adds $+1/(2T)=0.042\ \%/\text{K}$, and the total is again $2.215\ \%/\text{K}$.

This also separates three physical situations:

- With liquid present and equilibrium maintained, the slope is (3).
- With vapour supplied at fixed pressure, it is $-1/(2T)$, your original result.
- With no liquid present, and fluxes compared at the same vapour density, it is $+1/(2T)$, because the atoms merely move faster.

The strong response thus depends on the liquid supplying more vapour as it warms.

**Is one kelvin small enough for a derivative?**

Over such a short interval $H$ can be treated as constant. Integrating (3) from $T$ to $T+\Delta$ gives

$$\ln\frac{J(T+\Delta)}{J(T)}
=\frac Hk\left(\frac1T-\frac1{T+\Delta}\right)
-\frac12\ln\frac{T+\Delta}{T},$$

or, after exponentiating,

$$\frac{J(T+\Delta)}{J(T)}
=\sqrt{\frac{T}{T+\Delta}}\;
\exp\left[\frac Hk\left(\frac1T-\frac1{T+\Delta}\right)\right].$$

For $\Delta=+1$ K the change is $+2.238$ per cent; for $\Delta=-1$ K it is $-2.192$ per cent. Both round to 2.2 per cent in magnitude.

The slight asymmetry is the curvature of $J(T)$. Write $S=d\ln J/dT$. Then $J'/J=S$ and $J''/J=S^2+S'$, so to second order

$$\frac{J(T+\Delta)}{J(T)}-1\simeq S\Delta+\tfrac12(S^2+S')\Delta^2,
\qquad
S'=-\frac{2H}{kT^3}+\frac1{2T^2}.$$

Here $S^2=4.91\times10^{-4}\ \text{K}^{-2}$ and $S'=-0.37\times10^{-4}\ \text{K}^{-2}$. The quadratic term is therefore $+0.023$ per cent for either sign of a 1 K drift. It enlarges the rise and reduces the fall, as the two values show.

**A test that does not use the slope formula**

The thermodynamic part can be tested on a microscopic model. Let each atom of the condensed phase have three harmonic vibrations with a characteristic temperature of 200 K, and let the vapour be an ideal gas of atoms with gallium's mass. Choose the binding energy so that the enthalpy difference is 2.8 eV at 1200 K. Equating the two chemical potentials numerically at neighbouring temperatures gives the pressure, and integrating over the Maxwell distribution gives the flux.

The resulting slope is $2.2148\ \%/\text{K}$, the same as (3) to the digits given. The changes for $+1$ K and $-1$ K are $+2.238$ and $-2.192$ per cent. The harmonic phase is not a realistic description of liquid gallium; it tests the link between enthalpy, pressure and flux.

**What happens to a growing layer**

Consider a gallium cell used to grow GaAs. I take a rough vapour pressure of $1\times10^{-3}$ Torr at 1200 K, a circular opening of radius $R=1$ cm, and a substrate facing it on axis at $L=15$ cm. With gallium's mass of 69.72 u, the effusion formula gives

$$J=1.21\times10^{17}\ \text{atoms}/(\text{cm}^2\,\text{s}).$$

Only a small part reaches a given area of substrate. The number leaving at angle $\theta$ to the normal is proportional to the outward velocity component, hence to $\cos\theta$. As $\int\cos\theta\,d\Omega=\pi$ over the outgoing hemisphere, the emission per unit area and solid angle is $J\cos\theta/\pi$.

A ring of the opening with radius $r$ has area $2\pi r\,dr$ and lies at distance $s=\sqrt{r^2+L^2}$ from the substrate point. The substrate is tilted by the same angle $\theta$ to the incoming ray, which supplies a second factor $\cos\theta=L/s$. The arriving flux is

$$J_s=\int_0^R\frac{J}{\pi}\frac{\cos^2\theta}{s^2}\,2\pi r\,dr
=J\int_0^R\frac{2rL^2}{(r^2+L^2)^2}\,dr .$$

The integrand is the derivative of $-L^2/(r^2+L^2)$, so

$$J_s=J\left(1-\frac{L^2}{R^2+L^2}\right)
=J\,\frac{R^2}{R^2+L^2}
=\frac{J}{226}=5.37\times10^{14}\ \text{atoms}/(\text{cm}^2\,\text{s}).$$

Suppose arsenic is in excess and every arriving gallium atom is incorporated. The cubic cell of GaAs, with edge $a\simeq0.565$ nm, contains four gallium atoms, so each adds a volume $a^3/4$. The growth rate is

$$g=J_s\frac{a^3}{4}
=5.37\ \text{nm}^{-2}\text{s}^{-1}\times\frac{(0.565\ \text{nm})^3}{4}
=0.242\ \text{nm/s},$$

or about 0.87 µm/h.

If the source sits 1 K too high for an hour, with the geometry and incorporation unchanged, the extra thickness is

$$872\ \text{nm}\times0.02238=19.5\ \text{nm}.$$

In collision-free flow the geometric factor affects the absolute thickness but cancels from the percentage. Conversely, keeping the flux within one per cent requires a source temperature held to approximately

$$|\Delta T|\lesssim\frac{0.01}{0.02215\ \text{K}^{-1}}=0.45\ \text{K}.$$

This is a requirement on the liquid's temperature. If a thermocouple outside the crucible does not follow the liquid one for one, a stable reading does not guarantee it.

**How far to trust the 2.2 per cent for a real cell**

The temperature, enthalpy and growth rate are in the range of gallium cells used for GaAs, but the pressure and dimensions are rough values. If the crucible is wide open or tapered, the vapour above the melt need not be saturated. If this reduces the flux by a factor independent of temperature, the percentage is unchanged. If the factor varies, its own logarithmic slope must be added to (3).

The model also neglects collisions near the opening. An atom of collision diameter $d$ sweeps out a cross-section $\pi d^2$. The other atoms move too, which makes the mean relative speed $\sqrt2$ times the mean speed. The mean free path is thus

$$\lambda=\frac1{\sqrt2\,\pi d^2n}.$$

For a rough $d=0.4$ nm, $\lambda=17.5$ cm. The opening diameter $D=2$ cm is 0.114 of this, so collisions are infrequent but not absent. Suppose their first effect is to multiply the flux by $1+cD/\lambda$, with an unknown constant $c$. Since $D/\lambda\propto n$, the slope changes by roughly

$$c\,\frac D\lambda\,\frac{d\ln n}{dT}
=c\times0.114\times2.173\ \%/\text{K}
\simeq0.25\,c\ \%/\text{K}.$$

I have not calculated $c$. For $c$ of order one the second figure of 2.2 would change; for $c$ of size 0.1 or less the slope would still round to 2.2 per cent per kelvin, although the change for a full $+1$ K, already 2.238 per cent without collisions, could round to 2.3. Collisions also reshape the angular distribution, so $c$ for the on-axis arrival rate, which sets the growth rate, need not equal $c$ for the total flux through the opening. Without these values, that figure is established only for the collision-free model. At lower pressure or with a smaller opening the correction shrinks in proportion to $D/\lambda$.

The enthalpy also needs care. If 2.8 eV were quoted for the liquid extrapolated to 298 K, a heat-capacity difference of size $k$ per atom between vapour and liquid would shift it by $k(1200-298)\ \text{K}=0.078$ eV. That changes the slope by 0.063 percentage points per kelvin, with the sign of the heat-capacity difference. A value quoted for the solid also includes the heat of melting, which must be removed. For gallium itself, 2.8 eV is close to the tabulated value for the solid at 298 K, about 2.82 eV; for the liquid at 1200 K the enthalpy is nearer 2.74 eV, which gives about 2.17 per cent per kelvin and still rounds to 2.2. Thermal expansion of the opening is much less important: for a rough linear coefficient of $3\times10^{-6}$ per kelvin, its area grows by 0.0006 per cent per kelvin.

So keep your square root, but add the pressure response before it. For the source stated in the exercise, that response is about 54 times larger and has the opposite sign. The numerical output below lists the main values used here.

## Computed results

```
Source temperature: 1200 K
Vaporisation enthalpy: 2.8 eV per atom
Boltzmann constant: 8.617333e-05 eV/K
Thermal energy kT: 0.10341 eV
Ratio H/(kT): 27.077 (no unit)
Vapour-pressure term: 2.2564 %/K
Fixed-pressure term: -0.0417 %/K
Total flux slope: 2.2148 %/K
Flux slope from microscopic model: 2.2148 %/K
Flux change for +1 K: 2.238 %
Flux change for -1 K: -2.192 %
Model flux change for +1 K: 2.238 %
Model flux change for -1 K: -2.192 %
Temperature tolerance for 1 % flux: 0.452 K
Gallium atomic mass: 69.72 u
Rough vapour pressure: 1.0e-03 Torr
Opening radius: 1.0 cm
Opening-substrate distance: 15.0 cm
Rough GaAs cell edge: 0.565 nm
Flux through opening: 1.214e+17 atoms/(cm2 s)
Geometric factor: 0.00442 (no unit)
Flux at substrate: 5.374e+14 atoms/(cm2 s)
Growth rate: 0.2423 nm/s
Growth rate, converted: 0.872 um/h
Extra thickness after 1 h at +1 K: 19.5 nm
Rough collision diameter: 0.4 nm
Mean free path: 17.5 cm
Opening diameter/free path: 0.114 (no unit)
Density slope: 2.1731 %/K
Collision slope scale, coefficient 1: 0.249 %/K
Enthalpy allowance from 298 K: 0.078 eV
Its effect on slope: 0.063 %/K
Rough crucible expansion: 3.0e-06 1/K
Opening-area slope: 0.00060 %/K
Rough liquid density: 5.7 g/cm3
Liquid/vapour volume per atom: 1.63e-10 (no unit)
```
